# GaAs/AlAs Band Offsets: Gamma and X Barriers for GaAs Gamma Electrons

## Problem

A thick layer of GaAs meets AlAs at a flat (001) interface. The valence top of AlAs lies $v=0.53$ eV **below** that of GaAs, and $v$ is counted positive in this arrangement. The gaps below are rough typical low-temperature values, each measured from the valence top of its own material.

| Gap | Symbol | Value (eV) |
|---|---|---|
| GaAs, to Gamma | $G$ | 1.52 |
| AlAs, to Gamma | $A_\Gamma$ | 3.10 |
| AlAs, to X | $A_X$ | 2.24 |
| AlAs, to L | $A_L$ | 2.46 |

Assume that the bands are flat on both sides, that strain is absent, and that the GaAs is thick enough for confinement there to be ignored. An electron sits at the GaAs Gamma edge.

(a) How far above it are the AlAs Gamma and X minima?

(b) How does an error of 0.05 eV in $v$ affect each answer?

(c) Under what condition does the X minimum act as the barrier for this electron?

(d) The AlAs is now a layer 18 monolayers thick, $L=5.09$ nm, with GaAs on both sides. Find the decay constant of the Gamma wave in the layer at $\varepsilon=0.025$ eV above the GaAs edge. The Gamma mass of AlAs is $m=0.15\,m_e$.

(e) For this layer, compare tunnelling through the Gamma barrier with thermal passage over the X edge, at 77 K and at 300 K.

## Hints

1. Two gaps measured from two different valence tops cannot be subtracted directly. Put every edge on one energy scale first.
2. Each AlAs minimum needs its own gap. The smallest gap of AlAs does not locate its Gamma minimum.
3. For (c), ask which component of the wave vector a perfect interface conserves.
4. For (d), the energy lies deep inside the Gamma gap of AlAs, so the valence band also shapes the decaying wave. Use two coupled bands.
5. For (e), weight the electrons by the rate at which they strike the interface, not by their density.

## Solution

### (a) The two barriers

Set the GaAs valence top at zero. The GaAs Gamma edge is then at $G=1.52$ eV. The AlAs valence top is at $-v=-0.53$ eV, and an AlAs minimum $j$ lies a gap $A_j$ above that:

$$E_j=-v+A_j .$$

Hence

$$E_\Gamma=-0.53+3.10=2.57\ \text{eV},\qquad E_X=-0.53+2.24=1.71\ \text{eV}.$$

The barrier is the height of this edge above the GaAs Gamma edge:

$$B_j=E_j-G=A_j-G-v .$$

Inserting the numbers gives

$$B_\Gamma=2.57-1.52=1.05\ \text{eV},\qquad B_X=1.71-1.52=0.19\ \text{eV}.$$

The sign of $v$ can be traced as follows. The Gamma gap of AlAs exceeds that of GaAs by $3.10-1.52=1.58$ eV. Of this excess, 0.53 eV appears as a step at the valence edge, which leaves 1.05 eV for the conduction edge. Adding $v$ instead of subtracting it would describe an AlAs valence top above that of GaAs.

The L minimum gives $B_L=2.46-1.52-0.53=0.41$ eV, so X is the lowest of the three.

### (b) Sensitivity to the offset

With the gaps held fixed, $dB_j/dv=-1$ for both minima. If $v$ is 0.05 eV too small, both barriers come out 0.05 eV too large. Relative to the barriers themselves,

$$\frac{0.05}{1.05}\approx5\%,\qquad \frac{0.05}{0.19}\approx26\%.$$

The X barrier is a small difference of large numbers and inherits their errors in full. The separation of the two barriers,

$$B_\Gamma-B_X=A_\Gamma-A_X=0.86\ \text{eV},$$

does not contain $v$, because both minima belong to the same material.

Two limits help in reading the formula. For $v=0$ the whole gap difference would appear in the conduction band. For $v=A_X-G=0.72$ eV the X barrier would vanish, and for larger $v$ the AlAs X minimum would lie below the GaAs Gamma edge. The lowest electron states would then be in AlAs and the highest valence states in GaAs, which is a staggered alignment. A thin GaAs layer can lead to the same situation at the actual offset: if confinement raises its Gamma level by more than 0.19 eV, that level passes the X edge of thick AlAs.

### (c) When the X minimum matters

Between 0.19 and 1.05 eV above the GaAs edge, AlAs has propagating states near X but none near Gamma. The electron arrives in a Gamma state, so everything depends on whether it can change valley.

Consider first the case without any change of valley. Near Gamma, at zero wave vector parallel to the interface, describe the electron by a conduction envelope $F(z)$ and a valence envelope $K(z)$, coupled by a real constant $P$:

$$E_cF+P\frac{dK}{dz}=EF,\qquad -P\frac{dF}{dz}+E_vK=EK .$$

The opposite signs make the Hamiltonian Hermitian, since $d/dz$ changes sign under integration by parts. To find the current, replace $E$ by $i\hbar\,\partial/\partial t$. The terms in $E_c$ and $E_v$ are real multiples of $|F|^2$ and $|K|^2$ and drop out, which leaves

$$\frac{\partial}{\partial t}\left(|F|^2+|K|^2\right)=\frac{2P}{\hbar}\,\mathrm{Im}\left(F^*K'-K^*F'\right)=\frac{2P}{\hbar}\frac{d}{dz}\,\mathrm{Im}(F^*K).$$

The last step uses $-\mathrm{Im}(K^*F')=\mathrm{Im}(F'^*K)$. The current is therefore $-(2P/\hbar)\,\mathrm{Im}(F^*K)$. In a half-infinite AlAs layer, with $E$ inside the Gamma gap, the solution is $F\propto e^{-\kappa z}$ with real $\kappa$. The second equation gives $K=P\kappa F/(E-E_v)$, so $K/F$ is real and the current is zero. The electron is fully reflected, although X states exist at its energy.

A perfect interface conserves the parallel wave vector. The valley X$_z$, at $(0,0,2\pi/a)$ with $a$ the cubic lattice constant, has no parallel component, so the interface potential can couple it elastically to Gamma. The valleys X$_x$ and X$_y$ have a parallel component of length $2\pi/a$, which is not a reciprocal vector of the interface lattice. Reaching them requires a phonon, roughness or other disorder.

A scattering calculation on a lattice with monolayer spacing illustrates this. Each cell has a conduction and a valence orbital, coupled to each other, and a separate X orbital. Transmission into the AlAs Gamma channel opens at 1.0500 eV. With a chosen Gamma–X coupling of 0.10 eV at the interface, transmission into the X channel opens at 0.1900 eV. At 0.30 eV above the GaAs edge, the transmission into both channels together is below $10^{-5}$ without the coupling, and the transmission into X is $4.3\times10^{-2}$ with it. The gaps and the offset are inputs here, so the calculation tests the bookkeeping and the role of the coupling. It does not predict the offset, and the value $4.3\times10^{-2}$ reflects the chosen coupling.

Thus 1.05 eV is the barrier for an electron that stays in the Gamma valley, while 0.19 eV is the threshold for one that is transferred to X.

### (d) Decay in the thin layer

Insert $F,K\propto e^{ikz}$ into the two envelope equations:

$$(E-E_c)F=iPkK,\qquad (E-E_v)K=-iPkF .$$

Multiplying them and dividing by $FK$ gives

$$(E-E_c)(E-E_v)=P^2k^2 .$$

The mass fixes $P$. Just above $E_c$ the second factor is close to $A_\Gamma$, so $E-E_c\approx P^2k^2/A_\Gamma$. Setting this equal to $\hbar^2k^2/2m$ yields $P^2=\hbar^2A_\Gamma/2m$. Inside the gap $k=i\kappa$ and $k^2=-\kappa^2$, hence

$$\kappa^2=\frac{(E_c-E)(E-E_v)}{P^2}=\frac{2m(E_c-E)}{\hbar^2}\,\frac{E-E_v}{A_\Gamma}.$$

The first factor is the one-band result $\kappa_1^2$. The second is smaller than one and expresses the influence of the valence band.

At $\varepsilon=0.025$ eV the distance to the conduction edge is $1.05-0.025=1.025$ eV, which gives $\kappa_1=2.009$ nm$^{-1}$. The distance to the AlAs valence top is $1.52+0.025+0.53=2.075$ eV. Therefore

$$\kappa=2.009\sqrt{\frac{2.075}{3.10}}=1.644\ \text{nm}^{-1}.$$

The difference matters because it stands in an exponent. The factor $e^{-2\kappa L}$ is about $5\times10^{-8}$ with two bands and $1\times10^{-9}$ with one, a ratio of about 40.

The decay constant read from the lattice calculation is 1.629 nm$^{-1}$. Halving the lattice spacing raises it by 0.0108 nm$^{-1}$, to 1.640 nm$^{-1}$, and so towards the continuum value.

The wave could also tunnel through the layer as a decaying X$_z$ wave. With the longitudinal X mass of $1.1\,m_e$ and a distance of $0.19-0.025=0.165$ eV to the X edge, the one-band formula gives

$$\kappa_X=2.009\sqrt{\frac{1.1\times0.165}{0.15\times1.025}}\approx2.18\ \text{nm}^{-1}.$$

The barrier is lower, but at this energy the heavy mass makes the X wave decay faster than the Gamma wave. Closer to the X edge, from about 0.10 eV above the GaAs edge, the order is reversed.

### (e) Tunnelling against thermal passage

Let the GaAs electrons be non-degenerate. The number striking the interface per unit time with normal velocity $u$ is proportional to $u\,e^{-m_Gu^2/2k_BT}du$, where $m_G$ is the GaAs mass. With the normal energy $\varepsilon=m_Gu^2/2$ one has $u\,du=d\varepsilon/m_G$, so the normalized distribution of the incident flux is $e^{-\varepsilon/k_BT}d\varepsilon/k_BT$. If $T_\Gamma(\varepsilon)$ is the Gamma transmission of the layer, then

$$\langle T_\Gamma\rangle=\int_0^\infty T_\Gamma(\varepsilon)\,e^{-\varepsilon/k_BT}\frac{d\varepsilon}{k_BT},\qquad S_X=\int_{B_X}^\infty e^{-\varepsilon/k_BT}\frac{d\varepsilon}{k_BT}=e^{-B_X/k_BT}.$$

$S_X$ is the share of the flux with normal energy above the X edge. It equals the share that passes over the X edge if every such electron crosses and no other does.

The gaps shrink on heating. With $v$ held fixed and rough typical temperature coefficients for the gaps, the barriers become those in the table. The mean tunnelling comes from the lattice model at zero parallel wave vector, with the low-temperature gaps kept at both temperatures. The model has monolayer spacing; in the limit of fine spacing both tunnelling values fall by a little under 20%. Another current-conserving matching at the interfaces, with $F$ and $PK$ continuous, raises the fine-spacing values by about 9%. Using the 300 K gaps would raise the 300 K value by about 15% with the masses held fixed, or by about 50% with $P$ held fixed.

| Quantity | 77 K | 300 K |
|---|---|---|
| $B_\Gamma$ (eV) | 1.053 | 1.052 |
| $B_X$ (eV) | 0.195 | 0.211 |
| $\langle T_\Gamma\rangle$ | $8.5\times10^{-9}$ | $3.6\times10^{-8}$ |
| $S_X$ | $1.8\times10^{-13}$ | $2.8\times10^{-4}$ |

At 300 K the share above the X edge is nearly $10^4$ times the mean Gamma tunnelling. The X path therefore carries more current if these electrons cross with a mean probability above roughly $10^{-4}$. Whether they do depends on the valley transfer, which the offsets do not determine. The GaAs X edge lies 0.46 eV above its Gamma edge, so below that energy the layer is a well for X electrons (Variation 1). An elastic crossing needs a transfer into X at one face and back to Gamma at the other, and it proceeds through the discrete X$_z$ levels of the layer. The table uses the X edge of thick AlAs. Confinement and strain raise the X threshold of this layer by about 0.02 eV (Variation 1), which roughly halves the share at 300 K and doubles the required crossing probability. Conservation of the parallel wave vector acts the other way. X$_z$ has the transverse mass $0.20\,m_e$ against $0.067\,m_e$ in GaAs, so part of the parallel energy becomes available, and the share that can enter X$_z$ is larger by about the ratio of these masses, a factor of 3.

At 77 K the order is reversed, even for perfect crossing. Parallel energy can help an electron over the edge in two ways: scattering can turn it into normal energy, and the heavier transverse mass of X$_z$ requires less of it at the same parallel wave vector. Neither changes the order, because the total energy must still exceed the X edge. The GaAs parallel energy has the distribution $e^{-y/k_BT}dy/k_BT$, so the total energy $s$ in units of $k_BT$ has the flux distribution $s\,e^{-s}$. With $b=B_X/k_BT\approx29$, the share above threshold becomes

$$\int_b^\infty s\,e^{-s}ds=(1+b)\,e^{-b}\approx5\times10^{-12},$$

still far below $8.5\times10^{-9}$. Energy gained from phonons is not included.

### The model beside a real junction

The gaps and masses are in the usual range for GaAs and AlAs, and AlAs layers a few nanometres thick serve as barriers in resonant tunnelling diodes. Such devices break the flat-band assumption through doping and bias. For the values in Variation 2, each of these moves an energy by about 0.05 eV, roughly a quarter of the X barrier but only a twentieth of the Gamma barrier. Going from low temperature to 300 K adds about 0.02 eV to the X barrier. Interface charge and roughness also act in real junctions and are not sized here.

## Variation 1: which X valley is lowest in the thin layer?

**Question.** Include confinement and strain in the 5.09 nm layer, grown coherently on GaAs. Which X valley gives the lowest threshold at low temperature?

**Confinement.** The GaAs X minimum is at 1.98 eV and that of AlAs at 1.71 eV, so AlAs is a well of depth $U=0.27$ eV for X electrons. With the same mass $m_X$ on both sides, the even ground state is $\cos kz$ inside and $e^{-q|z|}$ outside. Continuity of the envelope and its slope at $z=L/2$ gives

$$k\tan\frac{kL}{2}=q,\qquad k^2=\frac{2m_XE}{\hbar^2},\qquad q^2=\frac{2m_X(U-E)}{\hbar^2}.$$

For X$_z$ the motion along $z$ has the longitudinal mass $1.1\,m_e$, and the root is 0.0101 eV. For X$_x$ and X$_y$ it has the transverse mass $0.20\,m_e$, and the root is 0.0405 eV.

**Strain.** AlAs has the slightly larger lattice constant. With room-temperature lattice constants it is compressed in the plane by $\epsilon_\parallel=-0.141\%$. No stress acts along the growth direction, which requires $C_{11}\epsilon_\perp+2C_{12}\epsilon_\parallel=0$, where $C_{11}$ and $C_{12}$ are elastic constants. With a rough typical ratio $C_{12}/C_{11}$ this gives $\epsilon_\perp=+0.127\%$. A valley along axis $i$ shifts by $\Xi\,(\epsilon_{ii}-\bar\epsilon)$, where $\bar\epsilon=(2\epsilon_\parallel+\epsilon_\perp)/3$ and $\Xi\approx6.0$ eV:

$$\Delta_z=\tfrac23\Xi(\epsilon_\perp-\epsilon_\parallel)=0.0107\ \text{eV},\qquad \Delta_{xy}=-\tfrac13\Xi(\epsilon_\perp-\epsilon_\parallel)=-0.0054\ \text{eV}.$$

**Result.** The thresholds above the GaAs Gamma edge are

$$\text{X}_z:\ 0.19+0.0101+0.0107=0.211\ \text{eV},$$
$$\text{X}_{x,y}:\ 0.19+0.0405-0.0054=0.225\ \text{eV}.$$

Strain alone would place X$_x$ and X$_y$ lowest by 0.016 eV. Confinement favours X$_z$ by 0.030 eV and prevails at this thickness. At low temperature the mismatch is larger. A value of 0.19% would move the thresholds to about 0.215 and 0.223 eV. The order is then the same for the inputs used here, but the margin is only about 0.009 eV. With these masses it reverses at a thickness near 6.4 nm, or near 7.8 nm for the room-temperature mismatch; at 5.09 nm and the 0.19% mismatch it would take $\Xi$ above about 8 eV. In a thick layer that stays coherently strained, the confinement energies vanish and X$_x$ and X$_y$ are lowest.

The volume change shifts all X valleys together by 0.0016 eV per eV of deformation potential. It can move the thresholds by about 0.01 eV if that potential is several eV, but it leaves their order unchanged.

## Variation 2: doped GaAs and an applied field

**Question.** The GaAs holds $10^{18}$ electrons per cm$^3$, and a field of 0.10 MV/cm lies across the AlAs layer. How large are the two effects, taken separately?

**Doping.** At zero temperature the electrons fill a sphere of radius $k_F$. With two spin states and one state per $(2\pi)^3$ of wave-vector space and unit volume,

$$n=2\,\frac{4\pi k_F^3/3}{(2\pi)^3}=\frac{k_F^3}{3\pi^2},\qquad E_F=\frac{\hbar^2(3\pi^2n)^{2/3}}{2m_G}.$$

With $m_G=0.067\,m_e$ this is $E_F=0.054$ eV above the GaAs edge. The formula assumes a parabolic band; the two-band model of part (d), applied to GaAs, gives about 0.002 eV less. Seen from the Fermi level, the barriers are

$$1.05-0.054\approx1.00\ \text{eV},\qquad 0.19-0.054\approx0.14\ \text{eV}.$$

The same shift removes about 5% of the Gamma barrier and nearly 30% of the X barrier. The estimate keeps the bands flat. Charge transfer at a doped junction bends them and has to be found from the Poisson equation.

**Field.** Since 0.10 MV/cm is 0.010 V/nm, the potential energy falls across the layer by

$$0.010\times5.09\approx0.051\ \text{eV}.$$

If the field pulls electrons through the layer, the AlAs edges keep their height on the entry side and are 0.051 eV lower on the exit side. The mean Gamma barrier falls by half of that, about 0.025 eV, or 2% of its height. The X edge at the exit side falls from 0.19 to about 0.14 eV.

The numerical output below lists the main inputs and results.

## Table of computed values

```
Valence offset (input): 0.53 eV
GaAs Gamma gap (input): 1.52 eV
GaAs X gap (input): 1.98 eV
AlAs Gamma gap (input): 3.10 eV
AlAs X gap (input): 2.24 eV
AlAs L gap (input): 2.46 eV
Gamma masses GaAs, AlAs (input): 0.067, 0.15 m_e
X masses long., transv. (input): 1.1, 0.2 m_e
AlAs valence top, GaAs top = 0: -0.53 eV
AlAs Gamma edge, same zero: 2.57 eV
AlAs X edge, same zero: 1.71 eV
Gamma barrier: 1.05 eV
X barrier: 0.19 eV
L barrier: 0.41 eV
Gamma minus X barrier: 0.86 eV
Gamma barrier from scattering: 1.0500 eV
X barrier from scattering: 0.1900 eV
Chosen Gamma-X coupling: 0.10 eV
Probe energy above GaAs edge: 0.30 eV
Probe transmission above 1e-05, coupling off: False
Probe transmission, coupling on: 4.3e-02
Assumed offset error: 0.05 eV
Relative error of Gamma barrier: 5 %
Relative error of X barrier: 26 %
AlAs layer thickness: 5.09 nm
Energy for decay constants: 0.025 eV
Decay constant, one band: 2.009 1/nm
Decay constant, two bands: 1.644 1/nm
Decay constant, lattice: 1.629 1/nm
Shift on halving lattice spacing: 0.0108 1/nm
Gamma barrier at 77 K: 1.053 eV
X barrier at 77 K: 0.195 eV
Mean Gamma tunnelling at 77 K: 8.5e-09
Flux share above X edge at 77 K: 1.8e-13
Gamma barrier at 300 K: 1.052 eV
X barrier at 300 K: 0.211 eV
Mean Gamma tunnelling at 300 K: 3.6e-08
Flux share above X edge at 300 K: 2.8e-04
X well depth in AlAs: 0.27 eV
X_z confinement energy: 0.0101 eV
X_xy confinement energy: 0.0405 eV
In-plane strain of AlAs: -0.141 %
Normal strain of AlAs: 0.127 %
X shear potential (input): 6.0 eV
X_z strain shift: 0.0107 eV
X_xy strain shift: -0.0054 eV
Thin-layer X_z threshold: 0.211 eV
Thin-layer X_xy threshold: 0.225 eV
Hydrostatic shift per eV potential: 0.0016 eV
Electron density for degeneracy: 1e+18 cm^-3
Fermi energy above GaAs edge: 0.054 eV
Field for voltage drop: 0.10 MV/cm
Energy drop across AlAs layer: 0.051 eV
```
